# Why a Strained Film Can Outlive Its Equilibrium Critical Thickness

A strained film thicker than its equilibrium critical thickness $h_c$ would lower its energy by acquiring misfit dislocations, but it need not acquire them at once. Dislocations must be created and must then glide, and both processes are thermally activated. In the model below, a film with $h_c=13.5$ nm is grown at 550 °C to 50 nm, almost four times $h_c$. It has then relieved a strain of only $3.0\times10^{-6}$ out of a misfit of $8.4\times10^{-3}$.

The contrary belief is that a film stays coherent up to $h_c$ and relaxes as soon as it passes it. This is tempting because the energy calculation that gives $h_c$ is sound, and the energy it yields shows no barrier. The error lies in reading that energy as a description of the path.

## What the critical thickness says

Take a flat (001) film on a thick substrate with the same isotropic elastic constants, shear modulus $\mu$ and Poisson ratio $\nu$. Let $f$ be the magnitude of the misfit; stresses are also magnitudes. Equal in-plane strains $f$ and a free surface give, by Hooke's law,

$$\sigma=\frac{E}{1-\nu}f=Mf,\qquad M=\frac{2\mu(1+\nu)}{1-\nu},$$

since Young's modulus is $E=2\mu(1+\nu)$. Two equal stresses do work, so the energy density is $2\times\tfrac12\sigma f=Mf^2$.

Consider a dislocation with Burgers vector $\mathbf b=(a/2)[101]$, line direction $[1\bar10]$ and slip-plane normal $(1,1,-1)/\sqrt3$. Its length is $b=a/\sqrt2$ and it lies at 60° to the line. Its in-plane component across the line, the part that relieves misfit, is $b_e=b/2$. The slip plane meets the surface at an angle $\chi$ with $\cos\chi=1/\sqrt3$, so $\sin\chi=\sqrt{2/3}$. The shear stress resolved along $\mathbf b$ on this plane is

$$\tau=\sigma\,\frac1{\sqrt2}\frac1{\sqrt3}=S\sigma,\qquad S=\frac1{\sqrt6}=\frac{b_e}{b}\sin\chi .$$

Next comes the energy of a line at depth $h$. On the slip plane, at distance $r$, the stress is $\mu b_s/2\pi r$ for a screw component $b_s$ and $\mu b_\perp/2\pi(1-\nu)r$ for an edge component $b_\perp$. Half the stress times the slip, integrated over $r$, is the stored energy. With $b_s=b\cos\beta$ and $b_\perp=b\sin\beta$, each logarithmic interval of $r$ therefore contributes

$$K(\beta)=\frac{\mu b^2}{4\pi}\left[\cos^2\beta+\frac{\sin^2\beta}{1-\nu}\right]
=\frac{\mu b^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)} .$$

The only lengths in the elastic problem are $h$ and the core radius $r_0$, so the energy per length depends on $h/r_0$. Shrinking $r_0$ adds $K$ per unit of $\ln(1/r_0)$ when $r_0\ll h$. Hence

$$E_d(h)=K\ln\frac{\alpha h}{b},$$

where $\alpha$ collects the core and the constant that scaling leaves open.

Let two perpendicular arrays each relieve a strain $\delta$. Each has $\delta/b_e$ lines per unit length, so the line length per area is $2\delta/b_e$. If each line feels the average strain of the film, the energy per area is

$$U(\delta)=Mh(f-\delta)^2+\frac{2\delta}{b_e}E_d(h),$$

$$\frac{dU}{d\delta}=-2Mh(f-\delta)+\frac{2E_d}{b_e}.$$

Setting the derivative to zero leaves the residual strain

$$f-\delta=\varepsilon_{\rm eq}(h)=\frac{E_d(h)}{Mb_eh}.$$

This minimum has $\delta>0$ when $\varepsilon_{\rm eq}<f$, so $h_c$ satisfies $E_d(h_c)=Mfb_eh_c$. The term in $\delta^2$ is a mean-field estimate. It overstates the repulsion between parallel lines much farther apart than $h$, which the free surface screens from each other. The thickness $h_c$ at which the first isolated lines become favourable is unaffected, because it depends only on the term of first order in $\delta$. The estimate also omits the screw parts of the lines, whose interaction between the two crossing arrays is not screened and can have either sign.

The example takes rough values for Si$_{0.8}$Ge$_{0.2}$ on Si(001): $\mu=55$ GPa, $\nu=0.25$, $b=0.384$ nm, $f=0.0084$ and $\alpha=4$. Then $M=183$ GPa, $\sigma=1.54$ GPa and $K(60^\circ)=5.03$ eV/nm. At 13.49 nm the line costs $5.034\ln(4\times13.49/0.384)=24.9$ eV/nm. The stress supplies $1.54\times0.192\times13.49=3.99$ GPa nm$^2$, which is also 24.9 eV/nm. The two balance, so $h_c=13.5$ nm.

Above $h_c$, $U$ falls steadily from $\delta=0$ to its minimum, with no hill to climb. But $\delta$ counts finished lines. The energy of a dislocation while it is being made does not appear in $U$.

## The barrier that the energy balance hides

Let a dislocation enter from the surface as a half loop of radius $R$. The line direction turns through all angles, so $\cos^2\beta$ averages to $1/2$ and

$$\bar K=\frac{\mu b^2(1-\nu/2)}{4\pi(1-\nu)} .$$

The same scaling argument gives a self-energy $\pi R\bar K\ln(\alpha R/b)$. The constant for a half loop need not equal that for a straight line; using the same $\alpha$ is an estimate. The stress does work $\tau b$ on each unit of the slipped area $\pi R^2/2$:

$$E(R)=\pi R\bar K\ln\frac{\alpha R}{b}-\frac{\pi}{2}R^2\tau b .$$

Write $L=\ln(\alpha R^*/b)$ at the stationary point. Since $d(R\ln R)/dR=\ln R+1$,

$$\pi\bar K(L+1)-\pi R^*\tau b=0,\qquad R^*=\frac{\bar K(L+1)}{\tau b}.$$

The second derivative, $\pi\bar K/R^*-\pi\tau b=-\pi\bar KL/R^*$, is negative for $L>0$, so this is a maximum. Replacing $R^*\tau b$ by $\bar K(L+1)$ gives its height:

$$E^*=\pi R^*\bar KL-\frac{\pi}{2}R^*\bar K(L+1)=\frac{\pi}{2}\bar KR^*(L-1).$$

Here $\tau=0.629$ GPa and $\bar K=4.70$ eV/nm, which give $R^*=19.7$ nm and $L=5.33$. Thus

$$E^*=\frac{\pi}{2}(4.698)(19.73)(4.33)\ \text{eV}\approx630\ \text{eV}.$$

The loop reaches a depth $R^*\sin\chi=16.1$ nm, so it fits in a 50 nm film. In a film thinner than 16.1 nm it would meet the interface first, and this formula would not apply.

The barrier vanishes when $L=1$, that is at $R^*=eb/\alpha$, where

$$\tau=\frac{2\bar K}{R^*b}=\frac{2\alpha\bar K}{eb^2}=0.27\,\mu .$$

The film carries $0.011\,\mu$. Continuum theory is poor at the vanishing point, where the loop is of atomic size, but the film is far from it. At five times the misfit, $f=0.042$, the estimate is 47 eV, but it falls to 22 eV if $\alpha=2$, so the core matters much more there.

Thermal energy at 900 °C is about 0.1 eV, so a perfect surface would not nucleate such loops. Setting $\alpha=2$ lowers the barrier to 441 eV, which changes nothing. The slip also makes or removes a surface step of length $2R^*$ and width at most $b$. For an assumed surface energy of 1.5 J/m$^2$, the step energy is at most $2R^*b$ times that value, or 142 eV, too little to change the conclusion. Relaxation in this model must therefore start from threading arms already present or from defects that provide easier sources.

## From a driving force to a rate

A threading arm crosses the film and leaves misfit line behind it as it glides. Added line length $\ell$ per area, shared equally between the two arrays, raises $\delta$ by $b_e\ell/2$. The force on an arm is the energy released per length laid down:

$$F=-\frac{b_e}{2}\frac{dU}{d\delta}=Mb_eh\,(f-\delta-\varepsilon_{\rm eq}).$$

The arm has length $h/\sin\chi$, so $F=\tau_{\rm ex}bh/\sin\chi$. The excess shear stress is then

$$\tau_{\rm ex}=\frac{b_e\sin\chi}{b}M(f-\delta-\varepsilon_{\rm eq})=SM(f-\delta-\varepsilon_{\rm eq}).$$

It vanishes at $h_c$ in a coherent film and grows continuously above it. Take the glide speed as $v=B\tau_{\rm ex}e^{-Q/kT}$. With $N$ mobile arms per area, $d\ell/dt=Nv$, and so

$$\frac{d\delta}{dt}=gN(f-\delta-\varepsilon_{\rm eq}),\qquad g=\frac{b_eBSM}{2}e^{-Q/kT}.$$

Let defects add arms at a constant rate $J$ once $h>h_c$, so that $N=N_0+Jt$. At fixed thickness, with $\Delta=f-\varepsilon_{\rm eq}$, separating variables from a coherent start gives $-\ln(1-\delta/\Delta)=g\int_0^tN\,dt'$, or

$$\delta=\Delta\left[1-e^{-g(N_0t+Jt^2/2)}\right].$$

The equilibrium energy fixes $\Delta$. The time is fixed by $g$, $N_0$ and $J$, none of which enters $h_c$.

For the example, $Q=2.2$ eV, $B=0.01$ m/(s Pa) and $N_0=100$ cm$^{-2}$. Sources of density $n_s=10^4$ cm$^{-2}$ each emit half loops, with two arms apiece, so $J=2n_s\nu_0e^{-E_s/kT}$ with $\nu_0=10^{13}$ s$^{-1}$ and $E_s=2.5$ eV. This effective barrier is an assumption about defects, not a result of the half-loop formula.

At 550 °C these values give $g=2.44\times10^{-15}$ m$^2$/s and $J=9.9\times10^5$ m$^{-2}$s$^{-1}$. Growth at 0.05 nm/s from $h_c$ to 50 nm takes $t=36.5/0.05=730$ s. Then $N_0t+Jt^2/2=2.64\times10^{11}$ s/m$^2$. Multiplying by $g$ and by the final driving strain $\Delta=0.00553$ gives $3.6\times10^{-6}$. This overestimates the relief, because the driving strain was smaller earlier in growth. Integration with the changing thickness gives $3.0\times10^{-6}$.

The value 0.0055 is the driving strain for the first, isolated lines. As an equilibrium relief it is only nominal: it would put lines 35 nm apart in a 50 nm film, where counting their interaction only through the average strain, as $U$ does, is inaccurate.

## Where the belief becomes true

Call relaxation detected when $\delta=10^{-4}$. With the growth rate and source parameters held fixed, the apparent critical thickness is 187 nm at 550 °C, 22 nm at 650 °C and 14.7 nm at 750 °C. The minimum of $U$ reaches the same relief at 13.7 nm. This is an upper estimate of the equilibrium value, since $U$ overstates the repulsion between distant lines; the true value lies closer to $h_c$.

The short delay at 750 °C can be derived. Put $L_c=\ln(\alpha h_c/b)=4.95$. Differentiating $\varepsilon_{\rm eq}\propto\ln(\alpha h/b)/h$ at $h_c$ gives

$$f-\varepsilon_{\rm eq}\approx s(h-h_c),\qquad s=\frac{f}{h_c}\left(1-\frac1{L_c}\right).$$

For growth rate $r$, $h-h_c=rt$. If new arms dominate, $N\approx Jt$, and while $\delta$ is small compared with the driving strain, $d\delta/dt\approx gJsr\,t^2$. Integrating gives $\delta\approx gJsr\,t^3/3$, so a detection limit $\delta_d$ is reached at

$$h-h_c\approx\left(\frac{3\delta_dr^2}{gJs}\right)^{1/3}.$$

At 750 °C, $gJ=1.0\times10^{-3}$ s$^{-2}$ and $s=5.0\times10^{-4}$ nm$^{-1}$. The delay is 1.1 nm, close to the integrated $14.7-13.5=1.2$ nm. Fast sources and fast glide shrink the delay; faster growth lengthens it. The formula needs a delay small compared with $h_c$: at 550 °C it gives 86 nm against the integrated 173 nm. It also rests on sources that fire at full rate even when the excess stress is nearly zero. If $J$ is instead scaled by the ratio of the excess strain to $f$, the power law changes and the 750 °C thickness rises from 14.7 to 16.6 nm. At still higher temperatures the formula fails, because the delay cannot fall below the 0.2 nm that this model needs even in equilibrium.

Three controls, with new sources switched off, separate the two obstacles:

- At 300 °C with $10^{10}$ arms/cm$^2$, the relief at 50 nm is $9\times10^{-7}$. Slow glide alone preserves the film.
- At 750 °C with 100 arms/cm$^2$, it is $2.9\times10^{-6}$. Each arm would glide about 3 cm, so on a real wafer some would reach the edge and the relief would be smaller still. Scarcity of dislocations alone preserves it.
- At 750 °C with $10^{10}$ arms/cm$^2$, detection comes at 13.7 nm, the equilibrium value of this model.

The last case is the belief described at the start, recovered when both obstacles are removed. It is a limit of the rate equation only: each arm there glides about 10 nm, less than the film thickness, and in the first control less than one Burgers vector, whereas $E_d$ assumes long straight lines.

## Reading the numbers for real films

SiGe films on silicon can indeed be grown coherent well beyond $h_c$ at moderate temperatures, but 187 nm is not a prediction for a given wafer. Lowering or raising both kinetic barriers by 0.1 eV moves it to 63 nm or 680 nm. That changes $gJ$ about 17-fold, and a like change in source density would act almost equally. The glide barrier of 2.2 eV is typical of pure silicon and falls with germanium content; lowering it alone to 2.05 eV gives 80 nm. Real wafers break the assumption of identical, steadily emitting sources, and the arm density of $10^{10}$ cm$^{-2}$ in the controls is far above that of a good silicon wafer.

The equilibrium side is firmer. Varying $\alpha$ from 2 to 8 moves $h_c$ from 11.1 to 15.8 nm. Using silicon's cubic elastic constants for the film stress alone gives 13.7 nm; using them for the dislocation line energy as well gives about 17 nm. The misfit 0.0084 is a linear interpolation of lattice constants. The measured alloy value is nearer 0.0076, which gives 15.4 nm with the isotropic constants and about 19 nm with the cubic ones. Thermal mismatch between 550 °C and room temperature is about 4% of $f$. At detection the mean line spacing is 1.9 μm, ten times the largest of the three apparent thicknesses, so evenly spread lines could be treated as isolated. The model's sources need not spread them evenly: by detection each has emitted about 17 loops at 550 °C and 117 at 750 °C. Loops from one source can bunch together and oppose further emission. The model leaves this out, so it may relax the film too early. Surface roughening and blocking of arms are left out.

Metastable does not mean safe in later processing. For the 50 nm film with the arms present after growth at 550 °C, the model, with its sources still emitting new arms, reaches detectable relief in 0.18 s at 900 °C. For heating rates up to about 100 K/s the model reaches the detection limit before 900 °C, near 770 °C at 10 K/s and 860 °C at 100 K/s. At 1000 K/s the relief on arrival is still only about $10^{-5}$. At 400 K the same rate law gives about $5\times10^{10}$ years, an extrapolation that means no more than that thermally activated relaxation is frozen in this model. A thickness limit for a device layer therefore needs its thermal history and defect density stated beside it; $h_c$ alone tells which way the film would go. The numerical output lists the main values of the model.

## Values computed for the example and the checks

```
shear modulus: 55 GPa
Poisson ratio: 0.25
misfit f: 0.0084
Burgers length b: 0.384 nm
relieving component b_e: 0.192 nm
core parameter alpha: 4
biaxial modulus M: 183.3 GPa
coherent stress: 1.54 GPa
resolved shear stress: 0.6287 GPa
line prefactor K60: 5.034 eV/nm
loop prefactor K_mean: 4.698 eV/nm
critical thickness h_c: 13.49 nm
example thickness: 50 nm
equilibrium relief at 50 nm: 0.005533
saddle radius: 19.73 nm
saddle depth: 16.11 nm
half-loop barrier: 629.7 eV
barrier-vanishing stress / mu: 0.2732
actual shear stress / mu: 0.01143
log10 perfect-surface events/cm2/yr, 900 C: -2670
barrier at misfit 0.042: 46.72 eV
saddle radius at misfit 0.042: 2.706 nm
glide barrier: 2.2 eV
glide prefactor B: 0.01 m/(s Pa)
source barrier: 2.5 eV
source attempt rate: 1e+13 1/s
source density: 1e+04 1/cm2
initial arm density: 100 1/cm2
growth rate: 0.05 nm/s
detection limit in strain: 0.0001
relief at 50 nm, grown at 550 C: 2.96e-06
apparent h_c at 550 C: 187 nm
apparent h_c at 650 C: 22.34 nm
apparent h_c at 750 C: 14.7 nm
same at 550 C, barriers -0.1 eV: 62.8 nm
same at 550 C, barriers +0.1 eV: 680 nm
control arm density, many: 1e+10 1/cm2
relief at 50 nm: 300 C, many arms: 9e-07
relief at 50 nm: 750 C, few, no sources: 2.9e-06
apparent h_c: 750 C, many arms: 13.7 nm
equilibrium detection thickness: 13.7 nm
arm density after 550 C growth: 7.22e+04 1/cm2
time to detection at 900 C: 0.18 s
time to detection at 400 K: 5.4e+10 yr
h_c with alpha = 2: 11.06 nm
h_c with alpha = 8: 15.82 nm
half-loop barrier, alpha = 2: 441.1 eV
cubic biaxial modulus: 180.7 GPa
h_c with cubic modulus: 13.74 nm
thermal mismatch strain / f: 0.044
surface-step energy bound: 142 eV
line spacing at detection: 1920 nm
```
